# Can the real part of a phonon self-energy be dropped?

## Question

I am simulating a short transistor channel with nonequilibrium Green functions. Electron-phonon scattering enters through the self-consistent Born approximation. At each energy I compute the broadening $\Gamma(E)$ from the in- and out-scattering rates and set the retarded phonon self-energy to $-i\Gamma(E)/2$. My reasoning is that the real part only moves the band edge, which I calibrate anyway.

The source and drain currents agree very well, yet the spectral function does not integrate to one state per orbital, and refining the energy grid does not help. Is the approximation at fault, and would a constant energy shift repair it?

## Answer

Dropping the real part is at fault, not the self-consistent Born approximation itself, and a constant shift does not repair it. The real part generally depends on energy, and that dependence is fixed by the $\Gamma(E)$ you already have.

### What the norm and causality require

For one orbital, with $\theta$ the step function, define

$$G(t)=-\frac{i}{\hbar}\theta(t)\langle\{c(t),c^\dagger(0)\}\rangle,\qquad G(E)=\int dt\,e^{iEt/\hbar}G(t).$$

The spectral function $A=i(G-G^\dagger)$ is then the transform of $\langle\{c(t),c^\dagger(0)\}\rangle/\hbar$ over all times. Since $\int dE\,e^{iEt/\hbar}/(2\pi)=\hbar\,\delta(t)$, its integral picks out the equal-time anticommutator:

$$N\equiv\int\frac{dE}{2\pi}A(E)=\langle\{c,c^\dagger\}\rangle=1 .$$

Write $\Sigma=\Sigma_s+\Delta(E)-i\Gamma(E)/2$. Here $\Sigma_s$ is static and Hermitian, $\Gamma\ge0$, and the dynamic part $\Sigma_d=\Delta-i\Gamma/2$ is analytic for $\mathrm{Im}\,z>0$ and decays at large $|z|$. Cauchy's theorem, closed in the upper half-plane, gives

$$\Sigma_d(z)=\frac1{2\pi i}\int dE'\frac{\Sigma_d(E')}{E'-z},\qquad 0=\frac1{2\pi i}\int dE'\frac{\Sigma_d^\dagger(E')}{E'-z}.$$

The second relation is the adjoint of the same contour integral with its pole at $z^*$, outside the contour. Subtracting and using $\Sigma_d-\Sigma_d^\dagger=-i\Gamma$,

$$\Sigma_d(z)=\int\frac{dE'}{2\pi}\frac{\Gamma(E')}{z-E'} .$$

On the real axis $1/(x+i0)=P(1/x)-i\pi\delta(x)$. The delta function returns $-i\Gamma/2$, and the principal value gives

$$\boxed{\Delta(E)=P\!\int\frac{dE'}{2\pi}\frac{\Gamma(E')}{E-E'}}$$

The time domain shows what is lost without it. Let $\tilde\Gamma(t)$ be the inverse transform of $\Gamma(E)$. Because $1/(E-E'+i0)$ transforms to $-(i/\hbar)\theta(t)e^{-iE't/\hbar}$,

$$\Sigma_d(t)=-i\theta(t)\tilde\Gamma(t),\qquad -\tfrac i2\Gamma(E)\;\to\;-\tfrac i2\tilde\Gamma(t),\qquad \Delta(t)=-\tfrac i2\,\mathrm{sgn}(t)\,\tilde\Gamma(t).$$

The imaginary part alone is a memory kernel extending equally into past and future. The real part cancels the future half and doubles the past half. Since $|\Delta(t)|=|\tilde\Gamma(t)/2|$, Parseval's theorem also gives $\int\Delta^2dE=\int(\Gamma/2)^2dE$ for square-integrable $\Gamma$. In this measure the discarded part is as large as the retained one.

### Why the complete self-energy works

For any nonzero vector $v$ and $\mathrm{Im}\,z>0$, use $\mathrm{Im}[1/(z-E')]=-\mathrm{Im}\,z/|z-E'|^2$:

$$\mathrm{Im}\langle v|z-H-\Sigma(z)|v\rangle=\mathrm{Im}\,z\left[\langle v|v\rangle+\int\frac{dE'}{2\pi}\frac{\langle v|\Gamma(E')|v\rangle}{|z-E'|^2}\right]>0 .$$

Thus $z-H-\Sigma$ has no null vector, and $G$ has no pole above the real axis. At large $|z|$, $G\to I/z$, so the upper arc contributes $i\pi I$. The closed contour vanishes, hence $\int G\,dE=-i\pi I$ and

$$\int\frac{dE}{2\pi}A=\frac{i}{2\pi}(-i\pi-i\pi)I=I .$$

The static term drops out, so the norm cannot determine it.

### Can the truncated function ever be causal?

Take one level with $G=1/(E-\varepsilon+i\Gamma/2)$, where $\Gamma$ is continuous, bounded, decaying and square-integrable, with $\Gamma(\varepsilon)>0$. Suppose this $G$ were causal.

1. In the upper half-plane $\mathrm{Im}\,G$ would be a positively weighted average (the Poisson integral) of its boundary values $-A/2\le0$. It would be strictly negative, so $G$ would have no zeros there.
2. Then $1/G$ would be analytic with positive imaginary part. Such a function is a linear term plus the integral generated by its boundary imaginary part, here $\Gamma/2$. Matching the behaviour at large $E$,
$$\frac1{G(z)}=z+b-\int\frac{dE'}{2\pi}\frac{\Gamma(E')}{z-E'},\qquad b\ \text{real}.$$
3. On the axis the real part of $1/G$ is $E-\varepsilon$ by construction. Therefore $\Delta(E)=b+\varepsilon$, a constant. A square-integrable $\Delta$ can be constant only if it is zero, and equal square weights then force $\Gamma=0$.

So no nonzero $\Gamma$ of this class survives truncation. A strictly constant $\Gamma$ lies outside the class and is harmless: $\tilde\Gamma(t)\propto\delta(t)$ has no memory, and the pole sits at $\varepsilon-i\Gamma/2$. For a flat $\Gamma$ on $|E|<W$,

$$\Delta=\frac{\Gamma}{2\pi}\ln\left|\frac{W+E}{W-E}\right|\simeq\frac{\Gamma E}{\pi W}\qquad(|E|\ll W),$$

so near the band centre truncation becomes acceptable when $\Gamma\ll\pi W$.

### A level that can be solved by hand

Let $\Sigma=V^2/(E+iw)$, so that

$$\Delta=\frac{V^2E}{E^2+w^2},\qquad \frac\Gamma2=\frac{V^2w}{E^2+w^2}.$$

With $\Delta$ removed and $\varepsilon=0$,

$$G=\frac{E^2+w^2}{E^3+w^2E+iV^2w}.$$

Put $E=is$ in the denominator: $s^3-w^2s-V^2w=0$. There is one positive root, $s=y$. The other two have sum $-y$ and product $V^2w/y>0$, so their real parts are negative. Since $\mathrm{Im}\,E=\mathrm{Re}\,s$, exactly one pole lies in the upper half-plane, at $E=iy$. Dividing the numerator by the derivative of the denominator gives its residue

$$R=\frac{w^2-y^2}{w^2-3y^2}=\frac{y^2-w^2}{3y^2-w^2}.$$

The contour integral now equals $2\pi iR$, so $\int G\,dE=2\pi iR-i\pi$ and

$$N=-\frac1\pi\mathrm{Im}\int G\,dE=1-2\,\mathrm{Re}\,R .$$

For $t<0$ the inverse transform closes above the axis and gives

$$i\hbar G(t)=-R\,e^{yt/\hbar},$$

a response before the excitation.

Take $V=30$ meV and $w=40$ meV. Then $y=48.4$ meV, $R=0.137$ and $N=1-2(0.137)=0.726$. Direct integration gives the same norm, and 1 when $\Delta$ is kept. At $t=-\hbar/(2w)$ the early response is $-0.137\,e^{-48.4/80}=-0.075$.

A correct norm does not prove causality. With the level detuned to $\varepsilon=57.8$ meV, the truncated norm is 1, but the upper pole remains with $|R|=0.085$; its residue is merely imaginary. A constant shift moves $\varepsilon$ along this same curve. It can tune the norm at one level without removing the acausal pole.

For weak coupling and a smooth $\Gamma$ of fixed shape, expand in $\Gamma$ with $x=E-\varepsilon$:

$$G\simeq\frac1{x+i0}-\frac{i\Gamma}{2}\frac1{(x+i0)^2},\qquad N-1\simeq\int\frac{dE}{2\pi}\Gamma(E)\,\mathrm{Re}\frac1{(x+i0)^2}.$$

Since $\mathrm{Re}(x+i0)^{-2}=-\partial_EP(1/x)=\partial_\varepsilon P(1/x)$, the integral is $\partial_\varepsilon[-\Delta(\varepsilon)]$:

$$N-1\simeq-\Delta'(\varepsilon).$$

The error is generally of first order in $V^2$, the same order as the scattering itself. In this model $\Delta'(0)=V^2/w^2$. At $V=30$ meV the estimate would be $N\simeq0.44$, far from 0.726, so that case is beyond the weak-coupling regime.

### Why your currents still agree

From $G^{-1}=E-H-\Sigma$,

$$A=iG\left[(G^\dagger)^{-1}-G^{-1}\right]G^\dagger=iG(\Sigma-\Sigma^\dagger)G^\dagger=G\Gamma G^\dagger .$$

Any Hermitian part cancels, right or wrong. In the same way $A=G^\dagger\Gamma G$. Here $\Gamma=\Sigma^{in}+\Sigma^{out}$ includes contacts and phonons. Let $G^n=G\Sigma^{in}G^\dagger$ describe filled states and $G^p=A-G^n$ empty ones. Cyclicity of the trace gives, at every energy,

$$\mathrm{Tr}(\Sigma^{in}G^p-\Sigma^{out}G^n)=\mathrm{Tr}(\Sigma^{in}A-\Gamma G^n)=\mathrm{Tr}(\Sigma^{in}G^\dagger\Gamma G-\Gamma G\Sigma^{in}G^\dagger)=0 .$$

For a local phonon of energy $\hbar\omega$, Bose number $n$ and coupling $M$, the rates on each site are

$$\Sigma^{in}_{ph}(E)=M^2[(n+1)G^n(E+\hbar\omega)+nG^n(E-\hbar\omega)],$$
$$\Sigma^{out}_{ph}(E)=M^2[(n+1)G^p(E-\hbar\omega)+nG^p(E+\hbar\omega)].$$

In $\int(\Sigma^{in}_{ph}G^p-\Sigma^{out}_{ph}G^n)dE$, shifting the integration variable by $\hbar\omega$ cancels emission against emission and absorption against absorption. The contact terms must then sum to zero by themselves. This is current conservation at self-consistency, and $\Delta$ was never needed.

### A channel with phonons

In equilibrium, put $G^n=fA$ and $G^p=(1-f)A$, with $f$ the Fermi function, and add the two rates:

$$\Gamma_{ph}(E)=M^2\{[n+1-f(E-\hbar\omega)]A(E-\hbar\omega)+[n+f(E+\hbar\omega)]A(E+\hbar\omega)\}.$$

For a dilute channel, $f\to0$, the causal function with this imaginary part is

$$\Sigma(E)=M^2[(n+1)G(E-\hbar\omega)+nG(E+\hbar\omega)],$$

where $G$ is the on-site function. The real part comes with it. At finite occupation the factors $f(E)$ spoil this shortcut, and the boxed transform is needed.

I use a uniform single-subband chain with $m=0.28\,m_0$, spacing $a=0.5$ nm, $\hbar\omega=44$ meV, $M=0.11$ eV and $T=300$ K. The hopping is $t_h=\hbar^2/(2ma^2)=0.544$ eV, the band energy is $2t_h(1-\cos ka)$, and $n=0.223$. Both schemes are iterated to self-consistency with these inputs fixed.

| Quantity | Complete | Imaginary only |
|---|---:|---:|
| Norm at $k=0$ | 1.000 | 1.081 |
| Norm at 100 meV band energy | 1.000 | 0.822 |
| $\lvert\hbar G\rvert$ at $-5$ fs, $k=0$ | 0.00015 | 0.115 |
| Spectral peak at $k=0$ (meV) | $-47.5$ | $-1.5$ |
| Mobility (cm²/Vs) | 108 | 70 |

The small complete-scheme entry at $-5$ fs comes from the finite energy window and shrinks as the window is widened. The peak positions are limited by the 0.5 meV energy grid: on a 0.2 meV grid both move down by 0.3 meV, to $-47.8$ and $-1.8$ meV, while the norms and mobilities keep the digits shown.

The excess at $k=0$ has the sign of the first-order result. Just below the bare band the local function is $-1/(2\sqrt{t_h|E|})$, so phonon emission gives $\Delta'(0)<0$. The size, however, would be $(n+1)M^2/[4\sqrt{t_h}(\hbar\omega)^{3/2}]\simeq0.54$, against the actual 0.08, so first order is useless as a number here. Even at $M=0.03$ eV the excess is 0.019 against a first-order 0.040, and at $M=0.015$ eV the norm lies about 0.0045 below 1, opposite in sign to first order (the line is then narrower than 0.5 meV, so this value needs a much finer grid near the band edge). The matching sign at $M=0.11$ eV is therefore accidental: at this band edge $\Gamma$ is sharply structured and changes with the coupling, so the expansion for a smooth, fixed $\Gamma$ does not apply. At 100 meV both $E\pm\hbar\omega$ lie inside the bare band, where the local function is purely imaginary. The first-order error vanishes, and the deficit of 0.18 is a higher-order effect.

With the Fermi level held 150 meV below the bare edge and Boltzmann occupation, the line densities are $5.11\times10^4$ and $1.02\times10^4$ cm$^{-1}$. Fermi occupation of the same spectra would lower the first by about 5% and the threshold error below by about 1 mV. For a gate that moves the band by 1 meV per mV, the equivalent threshold error is

$$\frac{kT}{e}\ln\frac{5.11}{1.02}\simeq42\ \text{mV}.$$

Your calibration could absorb this number. It cannot absorb the mobility error. The Kubo–Greenwood formula, with each delta function broadened to $A_k/(2\pi)$ and spin included, reads

$$\sigma=\frac{e^2\hbar}{2\pi}\int dE\left(-\frac{\partial f}{\partial E}\right)\int\frac{dk}{2\pi}v_k^2A_k^2 .$$

Ladder corrections vanish because the local vertex is independent of $k$ while $v_k$ is odd; crossed diagrams are neglected. In the dilute limit $-\partial f/\partial E=f/kT$ with $f\propto e^{-E/kT}$. Dividing by $e$ times the density $2\int dk/(2\pi)\int dE\,A_kf/(2\pi)$,

$$\mu=\frac{e\hbar}{4\pi kT}\,\frac{\int dE\,e^{-E/kT}\int dk\,v_k^2A_k^2}{\int dE\,e^{-E/kT}\int dk\,A_k/(2\pi)} .$$

A rigid shift $c$ turns every $A_k(E)$ into $A_k(E-c)$ and multiplies numerator and denominator by the same $e^{-c/kT}$. The truncated mobility stays 35% below the complete one.

Golden-rule Boltzmann transport gives 196 cm²/Vs, well above both. Even at $M=0.03$ eV the complete Kubo result is 0.76 of its Boltzmann counterpart. The main cause is smoothing of the sharp one-dimensional emission threshold: putting the self-consistent $\Gamma(E)$, measured from the dressed band edge, into the Boltzmann formula lowers that result by nearly the same factor, 0.76. At $M=0.11$ eV the same substitution gives a factor of 0.51, against 0.55 for the complete Kubo result.

A contacted 6 nm piece of this chain shows your symptom. It has a flat band, wider-band phonon-free contacts, and chemical potentials at $\pm50$ meV from the bare edge. The truncated scheme gives 1.20 µA with a relative source-drain mismatch of $5\times10^{-8}$, yet one mode of the region has a norm wrong by 0.17. The complete scheme gives 1.69 µA and a largest norm error of $10^{-6}$.

### How far this describes a real device

The mass and phonon energy are rough values for Ga$_2$O$_3$, and the coupling was chosen to put the mobility at the order of 100 cm²/Vs, roughly that of the real material. The agreement is therefore no prediction. A 5 nm square wire and a 6 nm contacted length are far smaller than typical Ga$_2$O$_3$ power transistors.

- **Crossed phonon diagrams.** On a 14-site ring at zero temperature, the Born ground-state shift is $-35.6$ meV. Diagonalization with up to five phonons gives $-42.2$ meV, so Born misses about 16% of the latter. Larger systems reduce both shifts by about 0.7 meV (Born gives $-34.9$ meV for the infinite chain, diagonalization $-41.5$ meV for 18 sites) and leave that fraction nearly unchanged. It does not bound the error in the mobility: the thermal wave number times the mean free path is only about 0.7, so crossed diagrams may matter there too.
- **Upper subbands.** If the chain is the lowest subband of a 5 nm square wire with hard walls, the next pair lies 161 meV higher. The transverse overlaps give this pair together 4/3 of the retained squared coupling. At lowest order and zero temperature, emission from the band edge has energy denominators of 44 meV (retained) and 205 meV (pair). The shift varies as their power $-1/2$ and the slope as $-3/2$, so the pair adds $(4/3)(44/205)^{1/2}$, or 62%, to the level shift but $(4/3)(44/205)^{3/2}$, or 13%, to its slope. Summed over all higher subbands, the slope correction converges to about 35%, or 45% with phonon absorption at 300 K, while the level shift grows without limit for a strictly local coupling. The single-subband energy dependence is thus only approximate, and the absolute threshold is not predicted at all.
- **Polar coupling.** Real coupling is long-ranged. Rough dielectric constants of 3.6 and 10 give a bulk weak-coupling shift of about $-73$ meV, twice the zero-temperature local Born value.
- **Field.** The thermal mean free path is about 2.2 nm, so an electron gains one phonon energy per free path at 0.20 MV/cm. The low-field mobility fails well before that. A golden-rule Boltzmann solution for this chain already loses close to half of its mobility at 0.05 MV/cm: about 45% with the phonon delta functions broadened to Gaussians of 5 meV standard deviation, and about 49% with no broadening. Unbroadened, the loss is already about 20% at 0.01 MV/cm. I have not computed the correction to the Green-function values.

The occupation at the dressed band edge is about 0.02, so the dilute limit is reasonable for the uniform channel.

### What to change in your code

After each update of $\Gamma$, compute $\Delta$ on an energy window covering all of $\Gamma$, not just the few $kT$ that carry current. On a uniform grid, leave out the singular point by using every second neighbour. The spacing becomes $2\,\delta E$, and

$$\Delta_i=\frac1\pi\sum_{i-j\ \mathrm{odd}}\frac{2}{i-j}\,\frac{\Gamma_j}{2}.$$

For the uniform channel, with $\delta E=0.5$ meV from $-3$ to 5 eV, this reproduces the directly calculated real part to far better than $10^{-6}$ meV between $-0.5$ and 2.7 eV. Within about one phonon energy of the window's ends the direct value itself is cut off, so keep the ends far from the band. Contact self-energies need their own real parts too. Then monitor the norm and $G(t<0)$ together: current balance cannot reveal this error, and the norm alone can be right by accident. The main values used here are in the numerical output below.

## Computed results

```
Gaussian test, square weight real/imaginary part: 1
Level model coupling V: 30 meV
Level model bath width w: 40 meV
Level model upper pole height y: 48.411 meV
Level model residue R: 0.13693
Level model norm, complete: 1
Level model norm, imaginary-only: 0.72615
Level model i*hbar*G at t=-hbar/(2w), imaginary-only: -0.074759
Detuning with accidentally correct norm: 57.847 meV
Residue magnitude at that detuning: 0.084822
Channel effective mass: 0.28 m0
Chain spacing: 0.5 nm
Phonon energy: 44 meV
Local coupling M: 0.11 eV
Hopping: 0.54428 eV
Thermal energy at 300 K: 25.852 meV
Phonon number: 0.22297
Largest Hilbert-transform mismatch, complete: 1.8e-10 meV
Norm at k=0, complete: 1
Norm at k=0, imaginary-only: 1.0814
Norm at 100 meV band energy, complete: 1
Norm at 100 meV band energy, imaginary-only: 0.82237
|hbar G| at -5 fs, k=0, complete: 0.00015
|hbar G| at -5 fs, k=0, imaginary-only: 0.115
k=0 spectral peak, complete: -47.5 meV
k=0 spectral peak, imaginary-only: -1.5 meV
Fermi level from bare band edge: -150 meV
Line density, complete: 5.112e+04 1/cm
Line density, imaginary-only: 1.021e+04 1/cm
Equivalent threshold shift: 41.63 mV
Mobility, complete: 107.8 cm2/Vs
Mobility, imaginary-only: 70.39 cm2/Vs
Mobility, golden-rule Boltzmann: 196.4 cm2/Vs
Weak-coupling (M=0.03 eV) Kubo/Boltzmann mobility: 0.7616
Contacted region length: 6 nm
Contacted region current at 0.1 V, complete: 1.6919 uA
Contacted region current at 0.1 V, imaginary-only: 1.1988 uA
Relative current imbalance, imaginary-only: 5.4e-08
Largest mode-norm error, complete: 1.1e-06
Largest mode-norm error, imaginary-only: 0.169
Zero-temperature ground shift, Born: -35.56 meV
Zero-temperature ground shift, up to 5 phonons: -42.23 meV
Change from 4 to 5 phonons: -0.19 meV
Channel width: 5 nm
Gap to second subbands: 161.2 meV
Second-subband pair: added/retained level shift: 0.617
Second-subband pair: added/retained slope: 0.132
Occupation at dressed band edge: 0.019
Mean free path from mobility: 2.19 nm
Field giving one phonon energy per free path: 0.201 MV/cm
Lattice dispersion error at phonon energy: 0.68 %
Polar coupling constant from rough dielectric constants 3.6 and 10: 1.65
Long-range polar shift estimate: -72.8 meV
```
